# Does T1 equal T2 in extreme narrowing? The case of shielding anisotropy

Q: In extreme narrowing the molecule turns so fast that \(\omega_0\tau\ll1\), with \(\omega_0\) the Larmor frequency and \(\tau\) the correlation time. The spectral density is then flat. Relaxation at zero frequency and at \(\omega_0\) is equally effective, so \(T_1=T_2\). I see no place in this argument for the mechanism, so it should hold for all of them.

A: The argument compares one fluctuating quantity at two frequencies. Relaxation also compares different components of the fluctuating field. Let us write the rates before taking any limit.

Take a spin 1/2 in an isotropic liquid, with \(\mathbf B_0\) along \(z\) and \(\omega_0=\gamma B_0>0\). Let the Hamiltonian be

\[
H/\hbar=-\omega_0I_z+\sum_i w_i(t)I_i ,
\]

where the \(w_i\) are random angular frequencies of zero mean. From \(d\mathbf I/dt=(i/\hbar)[H,\mathbf I]\), the mean spin vector \(\mathbf m\) obeys \(d\mathbf m/dt=(-\omega_0\hat{\mathbf z}+\mathbf w)\times\mathbf m\). In a frame turning about \(z\) at \(-\omega_0\), the steady precession disappears and \(d\mathbf m/dt=\tilde{\mathbf w}(t)\times\mathbf m\), the tilde marking components in that frame.

Integrate this equation once and put the result back into its right-hand side. The term linear in \(\tilde{\mathbf w}\) averages to zero. If \(|\mathbf w|\tau\ll1\), \(\mathbf m\) hardly changes during a correlation time, so to second order

\[
\frac{d\mathbf m}{dt}=\int_0^\infty\! ds\,\big\langle\tilde{\mathbf w}(t)\times[\tilde{\mathbf w}(t-s)\times\mathbf m]\big\rangle .
\]

This classical-lattice treatment relaxes \(\mathbf m\) to zero. A lattice at finite temperature replaces \(\mathbf m\) by its deviation from equilibrium. When \(\hbar\omega_0\ll k_BT\), so that the motion is classical at the Larmor frequency, it leaves the rates as they are.

Q: How do the two relaxation times come out of the double cross product?

A: Call the two fields \(\mathbf a=\tilde{\mathbf w}(t)\) and \(\mathbf b=\tilde{\mathbf w}(t-s)\), and use \(\mathbf a\times(\mathbf b\times\mathbf m)=\mathbf b(\mathbf a\cdot\mathbf m)-\mathbf m(\mathbf a\cdot\mathbf b)\). For \(\mathbf m\) along \(z\), the \(z\) component is \(-(a_xb_x+a_yb_y)m_z\). For \(\mathbf m\) along the rotating \(x\) axis, the \(x\) component is \(-(a_yb_y+a_zb_z)m_x\). A field component does not relax magnetization parallel to itself.

The frame turns by \(\omega_0s\) between the two times, so

\[
\langle a_xb_x+a_yb_y\rangle=\cos(\omega_0s)\,\langle w_x(t)w_x(t-s)+w_y(t)w_y(t-s)\rangle .
\]

There is also a sine term, containing \(\langle w_xw_y\rangle\) at different times. For the shielding fields treated below it vanishes, because a half-turn of the liquid about \(x\) reverses \(w_x\) and leaves \(w_y\). Symmetry about \(z\) makes \(\langle a_xb_x\rangle=\langle a_yb_y\rangle\), each half of the sum. With

\[
k_{ii}(\omega)=\int_0^\infty\langle w_i(0)w_i(s)\rangle\cos\omega s\,ds
\]

the result is

\[
\frac1{T_1}=k_{xx}(\omega_0)+k_{yy}(\omega_0),\qquad
\frac1{T_2}=k_{zz}(0)+\tfrac12\big[k_{xx}(\omega_0)+k_{yy}(\omega_0)\big].
\]

Extreme narrowing permits \(k_{xx}(\omega_0)=k_{xx}(0)\). Since \(k_{xx}=k_{yy}\), the rates become \(2k_{xx}(0)\) and \(k_{zz}(0)+k_{xx}(0)\). They are equal if and only if \(k_{zz}(0)=k_{xx}(0)\). That is a statement about directions, and a flat spectrum does not supply it.

Q: But the liquid is isotropic. Should that not make the directions equivalent?

A: It does if the interaction refers to no direction except those of the molecule and the spins, and if the coupled spins share one Larmor frequency. Quadrupolar coupling has the form \(H_1=\hbar\sum_{ij}V_{ij}I_iI_j\), and dipolar coupling has \(\hbar\sum_{ij}V_{ij}I_iS_j\), where \(V\) turns with the molecule. Let a spin rotation act as \(UI_iU^\dagger=\sum_kR_{ki}I_k\), and likewise for \(S\). Then

\[
UH_1(V)U^\dagger=H_1(RVR^{\mathsf T}).
\]

Turning the spins is equivalent to turning the molecule, and all molecular orientations are equally likely. In extreme narrowing the relaxation operator is

\[
\Gamma(\rho)=\frac{\tau}{\hbar^2}\big\langle[H_1,[H_1,\rho]]\big\rangle ,
\]

so \(U\Gamma(\rho)U^\dagger=\Gamma(U\rho U^\dagger)\). A rotation taking \(I_z\) into \(I_x\) therefore takes one relaxation rate into the other, and \(T_1=T_2\). For a spin 1, \(\mathbf I\) is the single vector operator available, apart from a factor, so \(\Gamma\) cannot mix it with another. For two equivalent spins 1/2 the same is true of \(\mathbf I+\mathbf S\), since the other vectors, \(\mathbf I-\mathbf S\) and \(\mathbf I\times\mathbf S\), change sign when the spins are exchanged. The equivalence matters. Take two spins of the same species whose shifts differ by much more than the relaxation rate. Their transverse components precess out of step, so the transverse cross-relaxation averages away while the longitudinal one stays. In extreme narrowing the dipolar cross rate is half the self rate, and after inversion of both spins \(T_1/T_2=1/(1+\tfrac12)=2/3\).

An isotropic random field has equal variances along the three axes and also gives \(T_1=T_2\). The numerical double commutators give a ratio of 1.000000 for these three cases. Your belief is right for them.

Q: What is different about chemical shielding?

A: The applied field enters the coupling. With the shielding tensor \(\sigma\) in laboratory axes, the field at the nucleus is \((1-\sigma)\mathbf B_0\), so

\[
H/\hbar=-\gamma B_0I_z+\gamma B_0\sum_iI_i\sigma_{iz}.
\]

One index of \(\sigma\) belongs to the spin. The other is tied to \(\mathbf B_0\) and stays at \(z\) when the spins are turned. The rotation argument would require turning \(\mathbf B_0\) too, but the magnet stays where it is.

We must therefore calculate the fluctuations. Split the tensor as

\[
\sigma=\sigma_{\rm iso}\mathbf 1+S+A,
\]

with \(S\) symmetric and traceless and \(A\) antisymmetric. The constant \(\sigma_{\rm iso}\) changes the Larmor frequency by a relative amount of order \(10^{-4}\) in the example below, which I neglect. The fluctuating frequencies are \(w_i=\gamma B_0(S_{iz}+A_{iz})\).

Q: Take the symmetric part alone first. What does it give?

A: Isotropy restricts the correlation function \(\langle S_{ij}(0)S_{kl}(t)\rangle\) to products of Kronecker deltas. Symmetry in each index pair leaves

\[
\langle S_{ij}(0)S_{kl}(t)\rangle=p(t)\,\delta_{ij}\delta_{kl}+c(t)\,(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).
\]

Setting \(i=j\) and summing must give zero because \(S\) is traceless. Hence \(3p+2c=0\), or \(p=-2c/3\). This gives

\[
\langle S_{zz}(0)S_{zz}(t)\rangle=p+2c=\tfrac43c(t),\qquad
\langle S_{xz}(0)S_{xz}(t)\rangle=c(t).
\]

The longitudinal fluctuation is larger by the factor 4/3 at every \(t\). In extreme narrowing, therefore, \(k_{zz}=\tfrac43k_{xx}\) and

\[
\frac{T_1}{T_2}=\frac{k_{zz}+k_{xx}}{2k_{xx}}=\frac{4/3+1}{2}=\frac76 .
\]

I have not assumed how the molecule turns, apart from the isotropy of the liquid. Anisotropic tumbling changes \(c(t)\), which cancels.

Q: Could you give the rates themselves, so that I can see where the ratio changes with field?

A: We need \(c(0)\) and its decay. Contract the correlation function at \(t=0\) with \(k=i\), \(l=j\):

\[
\operatorname{Tr}S^2=3p(0)+12c(0)=10c(0).
\]

Let \(X,Y,Z\) be the principal axes of the symmetric part, with \(Z\) the one whose principal value lies farthest from \(\sigma_{\rm iso}\). Define

\[
\Delta\sigma=\sigma_{ZZ}-\tfrac12(\sigma_{XX}+\sigma_{YY}),\qquad
\eta=\frac{\sigma_{YY}-\sigma_{XX}}{\sigma_{ZZ}-\sigma_{\rm iso}} .
\]

Then \(S_{ZZ}=\tfrac23\Delta\sigma\), and the other two values are \(-\tfrac12S_{ZZ}(1\pm\eta)\). The sum of the squares is

\[
\operatorname{Tr}S^2=S_{ZZ}^2\Big[1+\frac{1+\eta^2}{2}\Big]=\tfrac23X_\sigma,\qquad
X_\sigma=\Delta\sigma^2\Big(1+\frac{\eta^2}{3}\Big).
\]

So \(\langle S_{xz}^2\rangle=c(0)=X_\sigma/15\) and \(\langle S_{zz}^2\rangle=4X_\sigma/45\).

If \(c(t)\) decays as \(e^{-t/\tau_2}\), the cosine integral gives \(\tau_2/(1+\omega_0^2\tau_2^2)\). Therefore

\[
\Big(\frac1{T_1}\Big)_S=\frac{2}{15}\gamma^2B_0^2X_\sigma\frac{\tau_2}{1+\omega_0^2\tau_2^2},
\]
\[
\Big(\frac1{T_2}\Big)_S=\gamma^2B_0^2X_\sigma\Big[\frac{4\tau_2}{45}+\frac1{15}\,\frac{\tau_2}{1+\omega_0^2\tau_2^2}\Big].
\]

Dividing the second by the first,

\[
\Big(\frac{T_1}{T_2}\Big)_S=\frac12+\frac23(1+\omega_0^2\tau_2^2).
\]

The limit for \(\omega_0\tau_2\to0\) is 7/6, and the ratio rises from there as the field increases.

Q: Then I should replace "one" by "7/6" whenever shielding dominates?

A: Only if the shielding tensor is symmetric, or if its antisymmetric part is negligible. That part has three independent elements, which form a vector \(\mathbf a\) fixed in the molecule:

\[
A_{ij}=\sum_k\epsilon_{ijk}a_k,\qquad A_{xz}=-a_y,\quad A_{yz}=a_x,\quad A_{zz}=0 .
\]

Equivalently, \(A\mathbf B_0=\mathbf B_0\times\mathbf a\), which is perpendicular to \(\mathbf B_0\) in every orientation. There is no longitudinal fluctuation, so \(k_{zz}=0\) and the general rates give

\[
\Big(\frac1{T_2}\Big)_A=\frac12\Big(\frac1{T_1}\Big)_A,\qquad\Big(\frac{T_1}{T_2}\Big)_A=\frac12 .
\]

Within the second-order theory this holds at any \(\omega_0\), since both rates contain the same \(k_{xx}(\omega_0)+k_{yy}(\omega_0)\).

Q: So \(T_2\) is twice \(T_1\)? I thought transverse magnetization had more ways to decay.

A: It has one additional way, the spread of precession frequencies produced by \(w_z\), and here \(w_z=0\). What remains are the transverse fields. Both of their components act on \(m_z\), but in the rotating frame just one of them acts on a given transverse magnetization.

Q: Can I at least use the same correlation time \(\tau_2\) for this part?

A: Not in general. The function needed is

\[
\langle A_{xz}(0)A_{xz}(t)\rangle=\langle a_y(0)a_y(t)\rangle=\tfrac13\langle\mathbf a(0)\cdot\mathbf a(t)\rangle .
\]

This is the correlation function of a vector, of rank 1. The symmetric part has a correlation function of rank 2. How their decay times compare depends on the motion. A jump to a completely random orientation erases both at once and makes the two times equal, whereas small turns separate them.

Take isotropic rotational diffusion, made of many small turns by an angle \(\varepsilon\) about random molecular axes \(\mathbf n\). Let \(N\) be the matrix with \(N\mathbf v=\mathbf n\times\mathbf v\), so that \(N^{\mathsf T}=-N\). One turn is \(r=1+\varepsilon N+\tfrac12\varepsilon^2N^2\) to second order. For any tensor \(M\), averaging over \(\mathbf n\) removes the linear term and leaves

\[
\langle rMr^{\mathsf T}\rangle=M+\varepsilon^2\Big\langle\tfrac12N^2M+\tfrac12MN^2+NMN^{\mathsf T}\Big\rangle .
\]

Since \(N^2\mathbf v=\mathbf n(\mathbf n\cdot\mathbf v)-\mathbf v\) and \(\langle n_in_j\rangle=\delta_{ij}/3\), we have \(\langle N^2\rangle=-\tfrac23\mathbf 1\). The first two terms add up to \(-\tfrac23M\). For the last one,

\[
\langle NMN^{\mathsf T}\rangle_{il}=\tfrac13\sum_{jmk}\epsilon_{ijk}\epsilon_{lmk}M_{jm}
=\tfrac13\big(\delta_{il}\operatorname{Tr}M-M_{li}\big).
\]

The transposed indices in \(M_{li}\) distinguish the two parts. For \(M=S\) this term is \(-\tfrac13S\), and for \(M=A\) it is \(+\tfrac13A\). Thus

\[
\langle rSr^{\mathsf T}\rangle=(1-\varepsilon^2)S,\qquad
\langle rAr^{\mathsf T}\rangle=\big(1-\tfrac13\varepsilon^2\big)A .
\]

The diffusion coefficient \(D\) is defined by a mean-square angle \(2D\,\delta t\) about each of three axes, so \(\varepsilon^2=6D\,\delta t\). Repeated turns multiply these factors, and

\[
S:\ e^{-6Dt},\quad \tau_2=\frac1{6D};\qquad
A:\ e^{-2Dt},\quad \tau_1=\frac1{2D}=3\tau_2 .
\]

The subscripts on \(\tau\) are ranks and have nothing to do with those on \(T_1\) and \(T_2\). With \(\langle a_y^2\rangle=a^2/3\), the longitudinal rate is

\[
\Big(\frac1{T_1}\Big)_A=\frac23\gamma^2B_0^2a^2\frac{\tau_1}{1+\omega_0^2\tau_1^2}.
\]

Q: The factor 3 comes from small steps. Is the use of \(\tau_1\) itself more general?

A: Yes, because the vector correlation function appeared before any model of the motion. The numerical check tests this with a molecule that jumps by \(72^\circ\) among 60 orientations. There \(\tau_1=2.171\) and \(\tau_2=1.000\) in units of the inverse total jump rate, so their ratio is not 3. The program follows the precessing spin vector together with the jumps and finds the slow decay rates by diagonalization, without the second-order formulas.

The antisymmetric rate obtained in this way corresponds to an effective time of 2.167. This is \(\tau_1/(1+\omega_0^2\tau_1^2)\) at the \(\omega_0=0.02\) used, and it is far from \(\tau_2\). The ratios \(T_1/T_2\) are 1.1669 for the symmetric part and 0.5000 for the antisymmetric part. At \(\omega_0=0.8\) they are 1.5935, where the formula gives 1.5933, and 0.5000.

Q: When both parts are present, do they interfere?

A: Not in these rates. Isotropy would again require \(\langle S_{ij}(0)A_{kl}(t)\rangle\) to be a combination of \(\delta_{ij}\delta_{kl}\), \(\delta_{ik}\delta_{jl}\) and \(\delta_{il}\delta_{jk}\). Antisymmetry in \(k,l\) removes the first and gives the other two opposite coefficients. Symmetry in \(i,j\) requires those coefficients to be equal, so they vanish.

The rates therefore add. For extreme narrowing with respect to both times, and isotropic diffusion with \(\tau_1=3\tau_2\),

\[
\frac1{T_1}=\gamma^2B_0^2\tau_2\Big[\frac{2X_\sigma}{15}+2a^2\Big],\qquad
\frac1{T_2}=\gamma^2B_0^2\tau_2\Big[\frac{7X_\sigma}{45}+a^2\Big].
\]

Multiplying both brackets by 45 and dividing,

\[
\frac{T_1}{T_2}=\frac{7X_\sigma+45a^2}{6X_\sigma+90a^2}.
\]

This falls from 7/6 at \(a=0\) towards 1/2 when \(a^2\gg X_\sigma\). It equals 1 when \(7X_\sigma+45a^2=6X_\sigma+90a^2\), that is, when \(a^2=X_\sigma/45\).

Q: So a measured \(T_1=T_2\) would not even exclude shielding as the mechanism. Does that need an enormous antisymmetric part?

A: Let us put in round model parameters: \(\gamma/2\pi=10\) MHz/T, \(B_0=10\) T and \(\tau_2=10\) ps, hence \(\tau_1=30\) ps. The symmetric part of the tensor, including \(\sigma_{\rm iso}\), has principal values 40, 60 and 200 ppm. The antisymmetric part has \(\sigma_{XY}=-\sigma_{YX}=30\) ppm, so \(a=30\) ppm.

The mean shielding is 100 ppm. Then \(\Delta\sigma=200-50=150\) ppm, \(\eta=(60-40)/(200-100)=0.2\), and

\[
X_\sigma=150^2\Big(1+\frac{0.2^2}{3}\Big)=22800\ \text{ppm}^2 .
\]

With \(\omega_0=6.283\times10^8\) rad/s, \(\omega_0\tau_2=0.0063\) and \(\omega_0\tau_1=0.019\), so narrowing is extreme for both ranks. The coupling is weak as well, since \(\omega_0\Delta\sigma\,\tau_2=9.4\times10^{-7}\). The longitudinal rates are

\[
\Big(\frac1{T_1}\Big)_S\simeq\tfrac{2}{15}(6.283\times10^8)^2(22800\times10^{-12})(10^{-11})=0.0120\ \text{s}^{-1},
\]
\[
\Big(\frac1{T_1}\Big)_A\simeq\tfrac23(6.283\times10^8)^2(900\times10^{-12})(3\times10^{-11})=0.0071\ \text{s}^{-1}.
\]

The transverse rates are 7/6 of the first, 0.0140 s\(^{-1}\), and half of the second, 0.0036 s\(^{-1}\). Without the antisymmetric part, \(T_1=83.3\) s and \(T_2=71.4\) s, with ratio 1.167. With it, the total rates are 0.0191 and 0.0176 s\(^{-1}\), which give \(T_1=52.3\) s and \(T_2=57.0\) s. The ratio is 0.919, on the other side of 1.

Equality would occur at \(a=\sqrt{22800/45}=22.5\) ppm, which is 15% of \(\Delta\sigma\). These are model numbers, and whether a given nucleus reaches this fraction must be computed or measured. Since \(\mathbf a\) is an axial vector, site symmetry restricts it: it vanishes at a site of \(C_{2v}\) symmetry, and at a site on a mirror plane it must be normal to that plane. Below the crossing value the ratio lies between 1 and 7/6. The threefold longer correlation time helps the antisymmetric part to count.

Q: Would I have noticed such a part in the position of the line?

A: Not at first order in the shielding. The first-order shift contains \(\sigma_{zz}\), and \(A_{zz}=0\) in every orientation. The antisymmetric part acts here through the transverse fields, and these cause relaxation.

Q: Then my original statement needs a condition on the interaction as well as on the speed of the motion. A flat spectrum makes frequencies equivalent. To make directions equivalent, the coupling must not contain \(\mathbf B_0\).

A: That condition is sufficient for the quadrupolar case and for dipolar coupling between equivalent spins, but not for coupled spins with resolved Larmor frequencies. It is not necessary for the numbers to agree: for isotropic diffusion with \(\tau_1=3\tau_2\), at \(a^2=X_\sigma/45\) shielding gives \(T_1=T_2\) through a cancellation between two unequal parts, and a change in \(\tau_1/\tau_2\) would remove it.

## Table of computed values

```
T1/T2 in extreme narrowing, double commutators:
  quadrupolar, spin 1        1.000000
  dipolar, like spins 1/2    1.000000
  isotropic random field     1.000000
  shielding, symmetric       1.166667
  shielding, antisymmetric   0.500000
Jump model, 60 orientations (time unit: 1/total jump rate):
  tau1 = 2.1708, tau2 = 1.0000
  time used by antisym. part 2.1667
  omega0 = 0.02: T1/T2 sym  1.1669
  omega0 = 0.02: T1/T2 anti 0.5000
  omega0 = 0.8: T1/T2 sym   1.5935
  same from formula          1.5933
  omega0 = 0.8: T1/T2 anti  0.5000
  anisotropic jumps: sym     1.1667
  anisotropic jumps: anti    0.5000
  T1/T2 at accidental point  1.0004
Random walk at D*t = 0.200:
  rank-1 correlation 0.6703, exp(-2Dt) 0.6703
  rank-2 correlation 0.3012, exp(-6Dt) 0.3012
  tau1/tau2 = 2.9998
Worked example:
  gamma/2pi = 10.0 MHz/T, B0 = 10.0 T
  omega0 = 6.2832e+08 rad/s
  D = 1.6667e+10 1/s
  tau2 = 10.0 ps, tau1 = 30.0 ps
  omega0*tau2 = 0.00628, omega0*tau1 = 0.01885
  sigma_iso = 100.0 ppm
  Delta sigma = 150.0 ppm, eta = 0.200
  a = 30.0 ppm, X = 22800.0 ppm^2
  omega0*Delta sigma*tau2 = 9.425e-07
  <S_zz^2> = 2026.67 ppm^2
  <S_xz^2> = 1520.00 ppm^2
  <A_xz^2> = 300.00 ppm^2
  symmetric part:     1/T1 = 0.012001 1/s
  symmetric part:     1/T2 = 0.014001 1/s
  antisymmetric part: 1/T1 = 0.007104 1/s
  antisymmetric part: 1/T2 = 0.003552 1/s
  total: 1/T1 = 0.019105 1/s, 1/T2 = 0.017553 1/s
  S only: T1 = 83.33 s, T2 = 71.42 s
  S only: T1/T2 = 1.1667
  S and A: T1 = 52.34 s, T2 = 56.97 s
  S and A: T1/T2 = 0.9188
  S and A, zero-frequency limit: T1/T2 = 0.9187
  T1 = T2 would occur at a = 22.51 ppm
```
